Reading the Sign of the Néel Vector with the Anomalous Hall Effect

**Two states with the same resistance**

Consider a memory bar made of a metallic antiferromagnet whose bit is the sign of the Néel vector N, half the difference of the two sublattice magnetization directions. A write pulse turns N into −N. The resistance along the bar is measured before and after, with a small current and no magnetic field, and it has not changed. Turning N by 90° can change it: this is anisotropic magnetoresistance (AMR), which senses the axis of N but not its sign.

A transverse voltage can reveal the sign, but not every transverse voltage does. The part that works is the anomalous Hall response, the antisymmetric part of the conductivity tensor, and the crystal must permit it. Below, "reversing N" means time-reversing the whole magnetic state, including any small canted moment, at zero applied field.

**Why the longitudinal response is blind**

Let the electron charge be −e and let J_i = σ_ij E_j, with repeated Cartesian indices summed. A uniform field adds e E·r to the Hamiltonian H. If the density matrix ρ relaxes to its equilibrium form ρ₀ at a rate Γ/ħ, the steady first-order change ρ₁ obeys

[H, ρ₁] − iΓρ₁ = −e E_j [r_j, ρ₀].

Take matrix elements between eigenstates n and m of H, with energies ε_n and ε_m and occupations f_n and f_m. With D = ε_n − ε_m,

(D − iΓ)(ρ₁)_nm = −e E_j r^j_nm (f_m − f_n).

The velocity is v = (i/ħ)[H, r], so v_nm = (i/ħ) D r_nm and r_nm = −iħ v_nm/D. Define w = (f_m − f_n)/D, which is unchanged when n and m are exchanged. Then

(ρ₁)_nm = iħe E_j w v^j_nm/(D − iΓ).

For n = m in a crystal, w becomes −∂f/∂ε, which gives the usual Drude term. The current density J_i = −(e/V) Σ v^i_mn (ρ₁)_nm, with V the volume, yields

σ_ij = −(iħe²/V) Σ w v^i_mn v^j_nm/(D − iΓ).

Now −i/(D − iΓ) = (Γ − iD)/(D² + Γ²). Exchanging the summation labels n and m turns each term into its complex conjugate, so the sum is real:

σ_ij = (ħe²/V) Σ w [Γ Re(v^i_mn v^j_nm) + D Im(v^i_mn v^j_nm)]/(D² + Γ²).

Because v is Hermitian, exchanging i and j conjugates the product v^i_mn v^j_nm. The first term is therefore the symmetric part of σ and the second is the antisymmetric part.

Next apply time reversal Θ, which is antiunitary. It turns H(N) into H(−N), so the states Θ|n⟩ are eigenstates of the reversed magnet with unchanged energies and occupations. Velocity is odd under Θ, and an antiunitary operator conjugates inner products. Hence

⟨Θn|v|Θm⟩ = −(v_nm)* = −v_mn.

The two minus signs in the product cancel, and v^i_mn v^j_nm becomes its complex conjugate. The real part survives and the imaginary part changes sign:

σ_ij(−N) = σ_ji(N).

Setting i = j shows that the longitudinal conductivity is even in N. Inverting the matrix gives the same rule for the resistivity tensor, ρ_ij(−N) = ρ_ji(N).

The argument is not limited to independent electrons. Let H contain the disorder, the interactions and a weak staggered field that selects the sign of N and reverses with it, let n and m label many-body states with Boltzmann weights in place of f, and switch the field on slowly as exp(ηt), with Γ = ħη. The algebra is unchanged. If Γ is instead a phenomenological width, as in the example below, it must itself be even in N.

**Which transverse response is odd**

Write the antisymmetric part as A_ij = (σ_ij − σ_ji)/2 and collect it in a Hall vector g, with g_x = A_yz, g_y = A_zx and g_z = A_xy. Its current is

J_Hall = E × g, with g(−N) = −g(N).

This current is perpendicular to E and dissipates no power. Within the linear charge conductivity, it is the only part that is odd in N. The symmetric off-diagonal part also produces a transverse voltage, the planar Hall effect, but that is AMR seen along another direction and is even in N.

When Γ is small compared with the relevant level separations, the odd part simplifies to

A_ij = (ħe²/V) Σ (f_m − f_n) Im(v^i_mn v^j_nm)/D².

Relabelling n and m in the f_n term makes it equal to the f_m term, so

A_ij = −(e²/ħV) Σ_m f_m Ω^m_ij, Ω^m_ij = −2ħ² Σ_(n≠m) Im(v^i_mn v^j_nm)/D².

Here Ω is the Berry curvature of state m. In this limit, and with the single relaxation rate assumed here, the Hall conductivity does not depend on Γ, whereas the Drude conductivity grows as 1/Γ. Skew scattering from real impurities, which this rate leaves out, can add a Hall part that also grows as 1/Γ.

**When the crystal permits it**

The vector g is axial and odd under time reversal, like a magnetization. Any symmetry of the ordered magnet that reverses such a vector forces it to vanish. Two cases cover many antiferromagnets:

- If time reversal followed by a lattice translation restores the order, then g = −g = 0, because a translation does not affect g.
- If time reversal combined with spatial inversion restores the order, again g = 0, because inversion leaves an axial vector unchanged.

Spin-orbit coupling is also needed when the order is collinear. Without it, time reversal followed by a 180° rotation of the spins alone, about an axis perpendicular to N, restores the magnet. The spin rotation does not affect charge motion, so g = 0.

A rutile altermagnet escapes the first two prohibitions. Its magnetic sites at (0,0,0) and (½,½,½) are related by a fourfold rotation R about z plus a translation. Axial vectors rotate under R, but N also changes sign because the sublattices are exchanged: g → Rg and N → −RN. To first order in N, write the in-plane relation as

g_x = pN_x + qN_y, g_y = rN_x + sN_y.

With R(x, y) = (−y, x), the fourfold operation requires q = r and p = −s. The diagonal mirror that exchanges x and y keeps each sublattice in place and maps (x, y) components of an axial vector to (−y, −x). It requires q = r and p = s. Hence p = s = 0. The mirror normal to z excludes mixing of in-plane and z components, and the fourfold operation excludes g_z ∝ N_z. The result, with c a material coefficient, is

g = c(N_y, N_x, 0).

For N along [100], the Hall vector points along [010]. For N along [001], g vanishes beyond first order as well: the fourfold operation combined with time reversal preserves the order but reverses g_z, while the mirror normal to z preserves the order but reverses g_x and g_y. "Altermagnet" alone therefore does not guarantee a signal; the axis of N matters.

**How large: a four-band rutile model**

Let τ and σ (with a single Cartesian index) be Pauli matrices for sublattice and spin, k_i the wave vector times the lattice constant, c_i = cos(k_i/2) and s_i = sin(k_i/2). In eV,

H = ε₀ + 1.0 c_x c_y c_z τ_x + T_Z sin k_x sin k_y τ_z + τ_y Λ·σ + J τ_z N·σ,

ε₀ = −0.1(cos k_x + cos k_y) − 0.2 cos k_z,

Λ = λ(s_z s_x c_y, −s_z s_y c_x, c_z c_x c_y[cos k_x − cos k_y]).

The parameters are T_Z = 0.3 eV, exchange J = 0.3 eV and spin-orbit strength λ = 0.1 eV. The chemical potential is held at −0.4 eV in all comparisons; for N along [100] this gives 0.99 electrons per cell. The temperature is 300 K and Γ = 50 meV, a relaxation time of 13 fs. The lattice constants are a = 0.45 nm and c = 0.31 nm. The conductivity formula was summed over a 40×40×40 mesh of wave vectors.

For N = ±[100] the results are

σ_xx = 15,700 S/cm, σ_zz = 9,930 S/cm, A_zx = ±18.3 S/cm.

A mesh with 56 points per direction gives 18.2 S/cm. The resistivity ρ_xx is 63.8 μΩ cm for both signs. With N along [001] it is 66.5 μΩ cm, so the AMR is −4.1% relative to [001] (−3.9% if the electron count rather than the chemical potential is held fixed). The axis change is easy to see in the longitudinal resistance; the sign change is absent from it.

Now take a film with normal [010], 10 nm thick and 1 μm wide, carrying 0.1 mA along x. The current density is j = 10⁶ A/cm². Bulk conductivities are used; the mean free path in the model is about 3 nm, so fully diffuse surface scattering would raise the resistivities along x and z by roughly 15–20%. The voltages below leave this out. The voltage is read along z with no transverse current. For N along [100] the other off-diagonal components vanish by symmetry, so inverting the x–z block, with σ_xz = −σ_zx, gives

ρ_zx = −σ_zx/(σ_xx σ_zz + σ_zx²) = −18.3/(15,700 × 9,930) Ω cm = −0.117 μΩ cm.

Counting the voltage as field times width,

V_Hall = ρ_zx j × width = −(1.17×10⁻⁷ Ω cm)(10⁶ A/cm²)(10⁻⁴ cm) = −11.7 μV.

For −N it is +11.7 μV. The states differ by 23.5 μV, or 0.23 Ω in transverse resistance.

The size of A_zx is sensitive to the model:

- Halving λ gives 5.8 S/cm, well below half of 18.3, so the response is not linear in spin-orbit coupling here.
- Setting T_Z = 0 removes the spin splitting that exists without spin-orbit coupling, yet gives −28.4 S/cm (the electron count falls to 0.92 at this chemical potential; at the original count the value is about −31 S/cm). The remaining spin-orbit terms keep the rutile symmetry, and that suffices. In this model a large altermagnetic splitting is not what makes the Hall effect possible.
- Doubling Γ gives 9.0 S/cm. The example is therefore outside the Γ-independent Berry-curvature limit: Γ enters the odd part only through D² + Γ², so pairs of states separated by energies not much larger than Γ must contribute appreciably. At Γ = 50 meV, pairs closer than 0.2 eV give about +30 S/cm, pairs between 0.2 and 0.4 eV about +8 and pairs farther apart about −19. Doubling Γ cuts the first group to about +21 and changes the other two by less than 1 S/cm each, so the partial cancellation magnifies the relative drop. For Γ of 10 meV or less the total approaches 24–25 S/cm.

**What can imitate or hide the signal**

*Contact misalignment.* If the voltage contacts are displaced by 10 nm along the current, they pick up

V_offset = ρ_xx j × 10 nm = 63.8 μV.

The measured voltages become 52.0 μV for +N and 75.5 μV for −N. They have the same sign, so the sign of one raw reading does not identify the state. Half their difference returns −11.7 μV.

*Planar Hall effect.* If N lies midway between x and z, the symmetric transverse conductivity is 22.4 S/cm for both signs of N, while the Hall part is ±14.2 S/cm. Scaling the [100] value by N_x = 1/√2 would give 12.9 S/cm, about 9% less, so the Hall part is not simply proportional to N_x. If a write leaves N at a slightly different axis rather than at exactly −N, the planar part no longer cancels in the difference of two states.

*Canted moment.* The symmetry that allows g also allows a weak magnetization along g. Represent it by an added exchange term Jδσ_y with an assumed size δ = ±0.01. For N = +[100], A_zx becomes 14.6 S/cm for δ = +0.01 and 21.9 S/cm for δ = −0.01, a shift of about 20% either way. If the moment reverses with N, the oddness is intact.

If something pins the moment while N reverses, the operation is no longer time reversal. Since σ_xx(−N, δ) = σ_xx(N, −δ), the longitudinal conductivity then differs between the two Néel states, by 0.46% here. Resistance can thus read the sign of N when a known moment is held fixed. This estimate includes the canting but not the orbital effect of a field used to pin it.

*Beyond linear response.* Inversion symmetry forbids a current quadratic in E in the rutile model. An antiferromagnet protected by inversion times time reversal behaves differently: its linear Hall effect vanishes, but a quadratic longitudinal current can reveal the sign of N. A layer model shows how:

H = 1.0 c_x c_y τ_x + λτ_z(sin k_y σ_x − sin k_x σ_y) + Jτ_z N·σ.

For N along y, squaring H gives the band energies

ε² = (c_x c_y)² + λ² sin² k_y + (J − λ sin k_x)².

The cross term −2Jλ sin k_x makes ε(k_x) differ from ε(−k_x), and reversing N mirrors the bands. Displace the Fermi sea by q along k_x. The current is proportional to Σ f(k)v(k + q), whose quadratic term (q²/2)Σ f ∂²v/∂k_x² changes sign with N. With the same λ, J, chemical potential and temperature, a 64×64 mesh and q = 0.1 give a quadratic current of ±4.4×10⁻⁴ of the linear one.

In the bar above, the field is ρ_xx j = 64 V/cm and q = eEa/Γ is about 6×10⁻⁵. Since the ratio scales as q at leading order, such a layer at that field would give only about 2.5×10⁻⁷. This estimate assumes a rigidly displaced Fermi sea; the relaxation equation used earlier gives a second-order change q²∂²f/∂k_x² instead of half that, which doubles the result. Interband contributions to the quadratic current are omitted.

*Smaller items.* The Johnson noise of one transverse square, of resistance 1/(σ_zz × 10 nm) ≈ 100 Ω, is 1.3 μV rms in 1 MHz; amplifier noise comes on top. A one-band estimate of the ordinary Hall voltage in a 10 mT stray field, using the electron count above, is 0.04 μV. The heating scale, power per area times width divided by an assumed substrate conductivity of 10 W/(m K), is 0.06 K.

**How to read the bit**

When both states can be written reproducibly, take half the difference of their transverse voltages. When the state must not be disturbed, exchange the current and voltage leads instead. The reason this works even with imperfect contacts is a short reciprocity argument.

In experiment 1, magnet N carries current I through lead pair a, with field E₁ and current density J₁ = σE₁. In experiment 2, the reversed magnet carries I through pair b, with J₂ = σᵀE₂. Then

∫E₂·J₁ dV = ∫E₂·σE₁ dV = ∫E₁·σᵀE₂ dV = ∫E₁·J₂ dV.

Each field is minus the gradient of a potential and each steady current has zero divergence. Integrating by parts, the left side is I times the voltage on pair a in experiment 2, and the right side is I times the voltage on pair b in experiment 1. Writing R_ba for the voltage on b per current through a,

R_ba(N) = R_ab(−N), hence R_ba(N) − R_ab(N) = R_ba(N) − R_ba(−N).

Exchanging leads at fixed N gives the same difference as reversing the magnet. The conductivity may vary in space, so contact offsets and planar Hall signals cancel too. The conditions are linear response, zero field and an undisturbed magnetic state. A pinned moment contributes its own Hall signal, which this method does not remove. The sign of the Hall response must be calibrated on a known state under the operating conditions: symmetry does not fix it, and in the model above it reverses when the chemical potential is raised from −0.4 to 0.4 eV.

**Relation to real films**

The lattice constants are roughly those of metallic rutile oxides such as RuO₂, and a resistivity of tens of μΩ cm is a plausible order for such metals. The band parameters are round choices, not a fit, and the magnetic order of RuO₂ itself is disputed. The [100] axis is assumed, not derived from an anisotropy energy, and it is a favourable choice; a material with N along [001] would give zero in this geometry until N is tilted towards [100]; a tilt towards [010] leaves the signal at zero.

Real films may also contain domains. If only +N and −N are present, the two kinds have the same longitudinal resistivity, so for small Hall angles and domains much finer than the bar, the Hall voltage is multiplied by 2P − 1, where P is the fraction with +N. At P = 0.75 the 11.7 μV signal falls to 5.9 μV; at P = 0.5 it averages to zero, although a finite number of domains leaves a small residue that depends on their arrangement. In an unstrained tetragonal crystal, domains with N along ±[010] have the same energy and may form too; they have no Hall response in this geometry, so the factor 2P − 1 does not cover them.

Scattering is the other large uncertainty. Random, spin-independent site energies within ±0.15 eV, repeated every 2×2×2 cells and added at unchanged Γ, gave a mean A_zx of 18.3 ± 1.9 S/cm over six samples (standard error), against 19.2 S/cm without disorder on the same coarser mesh. No shift is resolved, but so small a repeated cell cannot settle the contribution of real impurities. Raising the temperature to 400 K with J and Γ fixed gives 19.2 S/cm; in a real film both would change. The microvolt scale is therefore an estimate for this model, while the oddness of the Hall part rests on time reversal and does not depend on these parameters.
